# Bragg reflection from a plate of finite thickness and the Ewald limit

## Premises and conventions

A perfect crystal plate occupies $0<z<t$, with $z$ pointing into the crystal. A monochromatic plane X-ray wave of wavelength $\lambda$ and wave number $k=2\pi/\lambda$ arrives from $z<0$ in the $xz$ plane, at the glancing angle $\theta$. The time factor is $e^{-i\omega\tau}$, where $\tau$ is the time. The reflectivity $R$ is the fraction of the incident flux that returns through the entrance face. It is derived from five premises.

1. **Symmetric Bragg geometry.** The reflecting planes are parallel to the faces of the plate, which is laterally unbounded. The electron density is replaced by its average over $x$ and $y$, and this average has the period $d$ along $z$. We put $h=2\pi/d$ and define the Bragg angle by $2k\sin\theta_B=h$, that is $2d\sin\theta_B=\lambda$.
2. **No absorption.** The electrons scatter elastically as free charges, so the susceptibility $\chi(z)$ is real.
3. **σ polarisation.** The electric field points along $y$, normal to the plane of incidence.
4. **Two beams with slowly varying amplitudes.** The Fourier coefficients of $\chi$ and the detuning $\sin^2\theta-\sin^2\theta_B$ are small in magnitude compared with $\sin^2\theta_B$. The incident and the reflected wave are kept, all other spatial harmonics are dropped, and so are the second derivatives of the two amplitudes.
5. **Passive boundaries.** Specular reflection at the steps of the mean susceptibility is omitted, so both amplitudes are continuous at the faces. The medium behind the plate sends no wave back.

Free electrons of number density $n$ have the susceptibility $\chi=-r_e\lambda^2n/\pi$, where $r_e$ is the classical electron radius. Its Fourier series begins with

$$
\chi(z)=\chi_0+\chi_h e^{-ihz}+\chi_h^{*}e^{ihz}+\dots,\qquad
\chi_h=-\frac{r_e\lambda^2F_h}{\pi V}. \tag{1}
$$

Here $V$ is the volume of the unit cell and $F_h=\sum_j f_je^{ihz_j}$ is the structure factor, summed over the atoms of the cell with scattering factors $f_j$ and depths $z_j$. The mean value $\chi_0$ follows on replacing $F_h$ by the number $F_0$ of electrons in the cell, and it is negative. The two first harmonics have complex conjugate coefficients because $\chi$ is real; no centre of symmetry is required.

## The coupled amplitude equations

The field is perpendicular to the gradient of $\chi$, so its divergence vanishes and Maxwell's equations reduce to $\nabla^2E+k^2(1+\chi)E=0$. The medium is uniform along $x$, so the tangential wave number is conserved. With $E=e^{ikx\cos\theta}\,\Psi(z)$,

$$
\Psi''+k^2\left[\sin^2\theta+\chi(z)\right]\Psi=0. \tag{2}
$$

We write $\Psi$ as an inward and an outward wave,

$$
\Psi=E_0(z)\,e^{ihz/2}+E_h(z)\,e^{-ihz/2}.
$$

The term $\chi_he^{-ihz}$ turns the first wave into the second, and $\chi_h^*e^{ihz}$ turns the second into the first. We insert $\Psi$ in (2), collect the coefficients of $e^{\pm ihz/2}$ and apply premise 4. Since $h^2/4=k^2\sin^2\theta_B$, the result is

$$
\begin{aligned}
ih\,E_0'+k^2(\sin^2\theta-\sin^2\theta_B+\chi_0)\,E_0+k^2\chi_h^{*}E_h&=0,\\
-ih\,E_h'+k^2(\sin^2\theta-\sin^2\theta_B+\chi_0)\,E_h+k^2\chi_hE_0&=0.
\end{aligned} \tag{3}
$$

These are the Takagi–Taupin equations for this geometry. Division by $k^2|\chi_h|$ leaves one measure of angle and one length. The measure of angle is the deviation parameter

$$
\eta=\frac{\sin^2\theta-\sin^2\theta_B+\chi_0}{|\chi_h|}. \tag{4}
$$

The length is $h/(k^2|\chi_h|)$, which we call $\Lambda/\pi$. This fixes our convention for the extinction length $\Lambda$ and the reduced thickness $A$:

$$
\Lambda=\frac{\lambda\sin\theta_B}{|\chi_h|}=\frac{\pi V}{2d\,r_e|F_h|},\qquad A=\frac{\pi t}{\Lambda}. \tag{5}
$$

To convert $\eta$ to an angle we take $|\theta-\theta_B|$ small compared with $\sin2\theta_B$, so that $\sin^2\theta-\sin^2\theta_B$ may be replaced by $(\theta-\theta_B)\sin2\theta_B$. Then

$$
\theta=\theta_c+\frac{W}{2}\,\eta,\qquad
\theta_c=\theta_B+\frac{|\chi_0|}{\sin2\theta_B},\qquad
W=\frac{2|\chi_h|}{\sin2\theta_B}. \tag{6}
$$

Refraction moves the centre $\theta_c$ above the Bragg angle. The Darwin width $W$ is the angular extent of the interval $-1<\eta<1$.

Finally, write $\chi_h=|\chi_h|e^{i\varphi}$ and introduce $u=E_0$, $v=e^{-i\varphi}E_h$ and the reduced depth $s=\pi z/\Lambda$, which runs from $0$ to $A$. The phase $\varphi$ drops out, and (3) becomes

$$
\frac{d}{ds}\begin{pmatrix}u\\v\end{pmatrix}=iM\begin{pmatrix}u\\v\end{pmatrix},\qquad
M=\begin{pmatrix}\eta&1\\-1&-\eta\end{pmatrix}. \tag{7}
$$

The energy flux along $z$ is proportional to $\operatorname{Im}(\Psi^*\Psi')$. For slowly varying amplitudes this equals $(h/2)(|u|^2-|v|^2)$. We shall need its derivative for complex $\eta$ as well. In that derivative the coupling terms of (7) contribute $2\operatorname{Re}[i(u^*v+v^*u)]=0$, which leaves

$$
\frac{d}{ds}\left(|u|^2-|v|^2\right)=-2\operatorname{Im}\eta\,\left(|u|^2+|v|^2\right). \tag{8}
$$

For real $\eta$ the net flux is the same at every depth.

## Reflectivity of the plate

Direct multiplication gives $M^2=q^2\mathbb 1$, with

$$
q^2=\eta^2-1.
$$

The even and odd terms of the exponential series can therefore be summed separately:

$$
e^{iMs}=\cos(qs)\,\mathbb 1+i\,\frac{\sin(qs)}{q}\,M.
$$

By premise 5 no outward wave enters through the back face, so $v(A)=0$. The equations are linear, and we may normalise the solution by $u(A)=1$. Applying $e^{-iM(A-s)}$ to the column $(1,0)$ gives

$$
u(s)=\cos q(A-s)-i\eta\,\frac{\sin q(A-s)}{q},\qquad
v(s)=i\,\frac{\sin q(A-s)}{q}. \tag{9}
$$

Introduce the abbreviations

$$
C=\cos qA,\qquad S=\frac{\sin qA}{q},\qquad G=C-i\eta S.
$$

Both $C$ and $S$ are power series in $q^2$ that converge everywhere. They do not depend on the sign chosen for $q$, they are entire functions of $\eta$, and they are real for real $\eta$. At the entrance face $u(0)=G$ and $v(0)=iS$, so the reflected amplitude relative to the incident one is

$$
r=\frac{v(0)}{u(0)}=\frac{iS}{C-i\eta S}. \tag{10}
$$

For real $\eta$ the identity $C^2+q^2S^2=1$ gives $|G|^2=C^2+\eta^2S^2=1+S^2$. The incident and reflected beams make equal angles with the surface, so the ratio of their fluxes is $R=|r|^2$:

$$
\boxed{\,R=\frac{S^2}{1+S^2}
=\frac{\sin^2\!\big(A\sqrt{\eta^2-1}\big)}{\eta^2-1+\sin^2\!\big(A\sqrt{\eta^2-1}\big)}\,} \tag{11}
$$

The transmitted fraction is $T=1/|G|^2=1/(1+S^2)$. Hence $R+T=1$, as (8) requires.

For $|\eta|<1$ put $q=ip$ with $p=\sqrt{1-\eta^2}$. Then $S=\sinh(pA)/p$, and the same result reads

$$
R=\frac{\sinh^2 pA}{p^2+\sinh^2 pA}. \tag{12}
$$

At $\eta=\pm1$ both forms have $S=A$ and join at $R=A^2/(1+A^2)$. The curve is even in $\eta$, and its shape is fixed by the single parameter $A$.

## Peak value and thickness fringes

The reflectivity increases with $S^2$. For $|\eta|>1$ we have $|S|<A$, because $|\sin qA|<|q|A$. For $|\eta|\le1$ the series $S=A+p^2A^3/3!+p^4A^5/5!+\dots$ has positive terms, so $S$ is largest at $p=1$. The maximum of the whole curve therefore lies at $\eta=0$, where $S=\sinh A$:

$$
R_{\max}=\tanh^2A. \tag{13}
$$

At this angle (9) gives $u(s)/u(0)=\cosh(A-s)/\cosh A$, which tends to $e^{-s}$ as $A\to\infty$. Thus $\Lambda/\pi$ is the depth over which the amplitude falls by the factor $e$ at the centre of the reflection from a thick plate.

Outside the central interval the curve oscillates. Since $\sin^2qA\le1$, it lies on or below the envelope $1/\eta^2$, and it touches the envelope where $\sin^2qA=1$. It vanishes where $|q|A=m\pi$, that is at

$$
\eta_m=\pm\sqrt{1+(m\pi/A)^2},\qquad m=1,2,\dots
$$

By (5) and (6) these zeros lie at the angles

$$
|\theta_m-\theta_c|=\sqrt{(W/2)^2+(m\,\delta\theta)^2},\qquad
\delta\theta=\frac{\pi W}{2A}=\frac{\lambda}{2t\cos\theta_B}. \tag{14}
$$

For large $m$ their spacing tends to $\delta\theta$, which does not contain the structure factor. If the offset of the first zero is identified with $\delta\theta$, the thickness inferred from it is

$$
t_{\rm app}=\frac{\lambda}{2|\theta_1-\theta_c|\cos\theta_B}=\frac{t}{\sqrt{1+(t/\Lambda)^2}}, \tag{15}
$$

which is smaller than the true thickness.

## The thin plate

For $A\ll1$ the first zeros lie near $\eta=\pm\pi/A$, so the limit is to be taken at fixed $X=A\eta$. Multiplying the numerator and denominator of (11) by $A^2$ gives

$$
\frac{R}{A^2}=\frac{\sin^2\sqrt{X^2-A^2}}{X^2-A^2+A^2\sin^2\sqrt{X^2-A^2}}
\;\longrightarrow\;\frac{\sin^2X}{X^2}\qquad(A\to0).
$$

The reflectivity of a thin plate is therefore

$$
R_{\rm kin}=\frac{\sin^2A\eta}{\eta^2}. \tag{16}
$$

This is the kinematical, or single-scattering, result. To see this, omit the term $v$ from the first of equations (7), so that the incident wave $u=e^{i\eta s}$ crosses the plate with constant modulus. The second equation becomes $d(ve^{i\eta s})/ds=-ie^{2i\eta s}$. With $v(A)=0$ it integrates to

$$
v(0)=i\int_0^Ae^{2i\eta s}\,ds=ie^{i\eta A}\,\frac{\sin A\eta}{\eta},
$$

and the squared modulus is (16). The peak value $A^2$ is the leading term of (13). The area under the curve is $A\int_{-\infty}^{\infty}X^{-2}\sin^2X\,dX=\pi A$.

## The thick plate: the Ewald limit

Let $A\to\infty$ at fixed $\eta$. For $|\eta|\le1$ we have $S\ge A$, so $R\to1$ and the whole Darwin width is totally reflected.

For $|\eta|>1$ the function (11) has no limit, because it keeps oscillating between $0$ and $1/\eta^2$. Its local average does have one. Take $q>0$ and average over a window $\delta q$ with $\pi/A\ll\delta q\ll q$; such a window exists when $qA\gg\pi$. Within it $q$ is constant to leading order, while the phase $\psi=qA$ runs through many periods. The average over angle becomes an average over $\psi$ at fixed $q$:

$$
\bar R=1-\frac{q^2}{\pi}\int_0^\pi\frac{d\psi}{q^2+\sin^2\psi}.
$$

The integrand is symmetric about $\psi=\pi/2$. The substitution $y=\tan\psi$, together with $q^2+1=\eta^2$, gives

$$
\int_0^\pi\frac{d\psi}{q^2+\sin^2\psi}
=2\int_0^\infty\frac{dy}{q^2+\eta^2y^2}=\frac{\pi}{q|\eta|}.
$$

We obtain the Ewald curve,

$$
\boxed{\,\bar R=\begin{cases}1,&|\eta|\le1,\\[2pt] 1-\sqrt{1-1/\eta^2},&|\eta|>1.\end{cases}} \tag{17}
$$

### The contribution of the back face

Choose the branch $q=\sqrt{\eta-1}\,\sqrt{\eta+1}$ with principal roots. For $\operatorname{Im}\eta>0$ each root has an argument between $0$ and $\pi/2$, so $\operatorname{Im}q>0$; moreover $q/\eta\to1$ at large $|\eta|$. Real $\eta$ is approached from above. Define

$$
\rho=\eta-q=\frac{1}{\eta+q},\qquad w=e^{2iqA}.
$$

The columns $(1,-\rho)$ and $(-\rho,1)$ are eigenvectors of $M$ with eigenvalues $q$ and $-q$. They are the two Bloch waves of the crystal. For real $|\eta|>1$ we have $|\rho|<1$, so the first carries flux inward and the second outward. Multiplying the numerator and denominator of (10) by $2qe^{iqA}$ gives $r=(w-1)/[(\eta+q)-(\eta-q)w]$, or

$$
r=-\rho\,\frac{1-w}{1-\rho^2w}
=-\rho+\rho(1-\rho^2)\sum_{m=1}^{\infty}\rho^{2(m-1)}w^m, \tag{18}
$$

where the series converges for $|\rho^2w|<1$. The first term is the reflection at the entrance face. The term in $w^m$ has made $m$ round trips to the back face, each of which supplies a factor $w$.

For real $|\eta|>1$, averaging $|r|^2$ over the phase of $w$ removes all cross terms, so the intensities add:

$$
\bar R=\rho^2+\frac{\rho^2(1-\rho^2)^2}{1-\rho^4}=\frac{2\rho^2}{1+\rho^2}. \tag{19}
$$

Since $1+\rho^2=2\eta\rho$, this equals $\rho/\eta=1-q/\eta$, which is (17) again.

The back face can be removed by taking the limits in another order. Relax premise 2 by giving $\chi_0$, and hence $\eta$, a positive imaginary part; by (8) this absorbs flux. Now $w\to0$ as $A\to\infty$, and $r\to-\rho$. Letting the absorption vanish afterwards gives the Darwin curve,

$$
R_D=|\rho|^2=\begin{cases}1,&|\eta|\le1,\\[2pt] \big(|\eta|-\sqrt{\eta^2-1}\big)^2,&|\eta|>1.\end{cases} \tag{20}
$$

The limits of infinite thickness and vanishing absorption therefore do not commute. Their results are related by $\bar R=2R_D/(1+R_D)$. Far in the wings $R_D\simeq1/(4\eta^2)$ and $\bar R\simeq1/(2\eta^2)$: there the two faces of a transparent plate contribute equally.

## Integrated reflectivity

The area under (11) can be found for any thickness. Multiplying the numerator and denominator of (10) by $G^*$ shows that, for real $\eta$,

$$
\operatorname{Re}r=-\frac{\eta S^2}{1+S^2}=-\eta R. \tag{21}
$$

The area is thus minus the real part of the principal-value integral of $r/\eta$, which we evaluate by closing the contour in the upper half plane. Two properties of $r$ are needed.

First, $r$ has no pole there. Integrating (8) across the plate for the solution (9) gives

$$
|G|^2-|S|^2=1+2\operatorname{Im}\eta\int_0^A\left(|u|^2+|v|^2\right)ds.
$$

The right side is at least $1$ for $\operatorname{Im}\eta\ge0$, so $G$ cannot vanish. Second, $r$ tends to zero uniformly on a large semicircle. This follows from (18), because $|w|\le1$ there and $|\rho|\simeq1/(2|\eta|)$.

Cauchy's theorem, applied to a contour that passes above the origin on a small semicircle, then gives

$$
\mathrm P\!\int_{-\infty}^{\infty}\frac{r(\eta)}{\eta}\,d\eta=i\pi\,r(0).
$$

From (10), $r(0)=i\tanh A$. With (21) we find

$$
\int_{-\infty}^{\infty}R\,d\eta=\pi\tanh A,\qquad
R_{\rm int}=\frac{\pi W}{2}\tanh A, \tag{22}
$$

where $R_{\rm int}$ is the same area on the linear angular scale (6). Its ratio to the kinematical area is the primary extinction factor $(\tanh A)/A$.

For $A\to0$ the area reduces to $\pi A$, in agreement with (16). For $A\to\infty$ it tends to $\pi$, in agreement with (17): the plateau contributes $2$, and each wing contributes

$$
\int_1^\infty\left(1-\frac{\sqrt{\eta^2-1}}{\eta}\right)d\eta
=\Big[\eta-\sqrt{\eta^2-1}+\operatorname{arcsec}\eta\Big]_1^\infty=\frac{\pi}{2}-1.
$$

For the Darwin curve the substitution $\eta=\cosh y$ gives $\int_0^\infty e^{-2y}\sinh y\,dy=1/3$ for each wing, so its total area is $8/3$.

## Illustration: the lowest basal-plane reflection of a model GaN layer on sapphire

Consider a perfect, non-absorbing wurtzite layer with its $c$ axis along the surface normal, as a model of GaN. We assume the lattice constants $a$ = 3.2 Å and $c$ = 5.2 Å and the internal parameter $\zeta$ = 0.375. We also assume the real scattering factors $f_{\rm Ga}$ = 25 and $f_{\rm N}$ = 5 for this reflection. The results belong to this model. The wavelength is 1.54 Å.

The cell has the volume $V=(\sqrt3/2)a^2c$ = 46.1 Å³. It contains Ga atoms at the depths $0$ and $c/2$ and N atoms at $\zeta c$ and $(\zeta+1/2)c$. The averaged density therefore has the period $d=c/2$, and

$$
|F_h|=2\sqrt{f_{\rm Ga}^2+f_{\rm N}^2+2f_{\rm Ga}f_{\rm N}\cos4\pi\zeta}.
$$

This gives $|F_h|$ = 51.0. The atomic numbers 31 and 7 give $F_0$ = 76. From (1), $|\chi_h|$ = 2.35 × 10⁻⁵ and $|\chi_0|$ = 3.51 × 10⁻⁵.

The Bragg angle is 17.23°. Equations (5) and (6) give the extinction length $\Lambda$ = 1939 nm, the Darwin width $W$ = 83.2 µrad and the refraction shift $\theta_c-\theta_B$ = 62.0 µrad. The ratio $|\chi_0|/\sin^2\theta_B$ in premise 4 is 4.0 × 10⁻⁴. The relative detuning $(\sin^2\theta-\sin^2\theta_B)/\sin^2\theta_B$ reaches 0.0056 at the upper first zero of the thinnest layer treated below.

The substrate is sapphire with its $c$ axis along the same normal and the lattice constant 12.991 Å (compiled value, Lallet 2009). Its space group, number 167, restricts the $000l$ reflections to multiples of $l=6$. The lowest, with $l=6$, has the Bragg angle 20.83°, which is 760 Darwin widths of the layer away from $\theta_B$. No substrate reflection of this series falls in the angular range considered, and we apply premise 5.

Equations (13), (14) and (22) give the following values for three thicknesses.

| Quantity | $t$ = 100 nm | $t$ = 1000 nm | $t$ = 3000 nm |
|---|---|---|---|
| Reduced thickness $A$ | 0.162 | 1.62 | 4.86 |
| Peak reflectivity $\tanh^2A$ | 0.0258 | 0.855 | 0.9998 |
| Kinematical peak $A^2$ | 0.0263 | 2.63 | 23.6 |
| Limiting fringe spacing $\delta\theta$ (µrad) | 806 | 80.6 | 26.9 |
| Offset of the first zero from $\theta_c$ (µrad) | 807 | 90.7 | 49.5 |
| Area $R_{\rm int}$ (µrad) | 21.0 | 121 | 131 |
| Extinction factor $(\tanh A)/A$ | 0.991 | 0.571 | 0.206 |

The thinnest layer is close to the kinematical limit: its peak is 0.983 times $A^2$. For the intermediate layer the kinematical peak exceeds unity and so violates $R+T=1$, while (13) gives 0.855. Reading its thickness from the first zero as if that offset were $\delta\theta$ would give, by (15), 889 nm in place of 1000 nm.

The thickest layer has reached the fraction 0.9999 of the limiting area $\pi W/2$. Numerical integration of (11) over $\eta$ between its third and fourth zeros gives a mean reflectivity of 0.0860. At the middle phase of this fringe, $qA=7\pi/2$ or $\eta$ = 2.47, the Ewald curve (17) gives 0.0854 and the Darwin curve (20) gives 0.0446. The fringe average of the transparent layer thus follows the Ewald curve, and it is nearly twice the Darwin value because the wave returned by the back face is included.